# The Liouville-space action and an inverse problem for the CO stretch

## The causality paradox

A system with Hamiltonian $\hat H_0+\int dr\,v(r,t)\,\hat n(r)$ starts at time $t_0$ in a density operator $\hat\rho$ that has unit trace and does not depend on $v$. We abbreviate $(r_1,t_1)$ as $1$ and write $n(1)$ for the expectation value of the density $\hat n$.

Suppose a twice continuously differentiable functional $S[v]$ obeyed $\delta S/\delta v(1)=n(1)$. The response $\delta n(1)/\delta v(2)$ would be a second derivative of $S$, and so symmetric in $1$ and $2$. Causality makes it zero for $t_1<t_2$, and symmetry would then make it zero for $t_1>t_2$ too. A system with a delayed response therefore has no such functional. This is the causality paradox, and the action below avoids it by depending on two potentials.

## The action

Let a real potential $v_L$ drive the ket and a real potential $v_R$ drive the bra, with evolution operators $\hat U_L$ and $\hat U_R$ from $t_0$ to a final time $t_f$. Define

$$Z=\mathrm{Tr}\big[\hat U_L\,\hat\rho\,\hat U_R^\dagger\big],\qquad W=i\hbar\ln Z .$$

For $v_L=v_R$, unitarity gives $Z=1$. We take $W=0$ there and continue the logarithm from that point.

In Liouville space, operators $\hat X$ are the vectors, and superoperators act on them. We use $n_L\hat X=\hat n\hat X$ and $n_R\hat X=\hat X\hat n$, with the combinations

$$n_+=\tfrac12(n_L+n_R),\quad n_-=n_L-n_R,\quad v_+=\tfrac12(v_L+v_R),\quad v_-=v_L-v_R .$$

The operator $\hat X=\hat U_L\hat\rho\,\hat U_R^\dagger$ evolves according to

$$i\hbar\,\partial_t\hat X=[\hat H_0,\hat X]+\int dr\,(v_Ln_L-v_Rn_R)\hat X ,$$

and substitution shows that $v_Ln_L-v_Rn_R=v_+n_-+v_-n_+$. Solving in the interaction picture of $\hat H_0$ gives

$$W[v_+,v_-]=i\hbar\ln\mathrm{Tr}\Big[\mathcal T\exp\Big(-\frac i\hbar\int d1\,\big[v_+(1)\,n_-(1)+v_-(1)\,n_+(1)\big]\Big)\hat\rho\Big].\tag{1}$$

Here $\mathcal T$ places superoperators with later times to the left. Physical evolution corresponds to $v_-=0$, with $v_+$ the applied potential.

## Derivatives at $v_-=0$

To differentiate at a given $v_+$, we absorb that potential into $\hat H_0$, so that $\hat n(1)$ is the Heisenberg operator of the driven system. Angle brackets mean $\mathrm{Tr}[\,\cdots\hat\rho\,]$. Cyclic invariance of the trace gives two rules:

$$\mathrm{Tr}[n_-\hat X]=0,\qquad \mathrm{Tr}[n_+\hat X]=\mathrm{Tr}[\hat n\hat X].\tag{2}$$

A time-ordered product thus has zero trace if its latest factor is $n_-$.

A derivative with respect to $v_\alpha$, where $\alpha=\pm$, brings down $-(i/\hbar)\,n_{\bar\alpha}$, where $\bar\alpha$ is the opposite sign. Since $Z=1$,

$$\frac{\delta W}{\delta v_-(1)}=n(1),\qquad \frac{\delta W}{\delta v_+(1)}=0,\tag{3}$$

$$W_{\alpha\beta}(1,2)\equiv\frac{\delta^2W}{\delta v_\alpha(1)\,\delta v_\beta(2)}=-\frac i\hbar\Big[\langle\mathcal T\,n_{\bar\alpha}(1)\,n_{\bar\beta}(2)\rangle-\langle n_{\bar\alpha}(1)\rangle\langle n_{\bar\beta}(2)\rangle\Big].$$

The rules (2) settle each block.

- In $W_{++}$ both factors are $n_-$, so it vanishes.
- In $W_{-+}$ the product $n_+(1)\,n_-(2)$ contributes when $t_1>t_2$. Its trace is then $\mathrm{Tr}\big[\hat n(1)[\hat n(2),\hat\rho]\big]=\langle[\hat n(1),\hat n(2)]\rangle$.
- In $W_{--}$ either time order gives half the expectation value of the anticommutator.

With the step function $\theta$ and $\Delta\hat n=\hat n-n$, define

$$\chi^R(1,2)=-\frac i\hbar\,\theta(t_1-t_2)\,\langle[\hat n(1),\hat n(2)]\rangle,\qquad C(1,2)=\tfrac12\langle\{\Delta\hat n(1),\Delta\hat n(2)\}\rangle .$$

The matrix of second derivatives is

$$\begin{pmatrix}W_{++}&W_{+-}\\ W_{-+}&W_{--}\end{pmatrix}(1,2)=\begin{pmatrix}0&\chi^R(2,1)\\ \chi^R(1,2)&-\dfrac i\hbar\,C(1,2)\end{pmatrix}.\tag{4}$$

Equation (3) holds for every $v_+$, so the **response block** $W_{-+}$ equals $\delta n(1)/\delta v_+(2)$, and it is causal. We call $W_{--}$ the **noise block**. The full matrix obeys $W_{\alpha\beta}(1,2)=W_{\beta\alpha}(2,1)$. This symmetry maps the response block onto the other off-diagonal block and imposes no relation between $\chi^R(1,2)$ and $\chi^R(2,1)$, which resolves the paradox.

## The oscillator with two kicks

We model the CO stretch as an undamped harmonic oscillator with displacement $\hat x$,

$$\hat H_0=\frac{\hat p^2}{2\mu}+\frac12\mu\omega^2\hat x^2 ,$$

initially in canonical equilibrium at temperature $T$. The unknowns are the mass $\mu$ and the angular frequency $\omega$. From them follow the force constant $K=\mu\omega^2$ and the wavenumber $\tilde\nu=\omega/2\pi c$.

The density is that of the stretch coordinate, $\hat n(r)=\delta(r-\hat x)$. Potentials $v_\pm(r,t)=r\,f_\pm(t)$ couple to $\int dr\,r\,\hat n(r)=\hat x$, so (4) holds with $\hat x$ in place of $\hat n$ and $f_\pm$ in place of $v_\pm$. From $\hat x(t)=\hat x\cos\omega t+(\hat p/\mu\omega)\sin\omega t$ and the Bose occupation of the mode, the equilibrium kernels at time difference $t$ are

$$\chi^R(t)=-\theta(t)\,\frac{\sin\omega t}{\mu\omega},\qquad C(t)=\frac{\hbar}{2\mu\omega}\coth y\,\cos\omega t,\qquad y=\frac{\hbar\omega}{2k_BT}.\tag{5}$$

We apply one instantaneous kick of each type, both between $t_0$ and $t_f$:

$$f_+(t)=\hbar q\,\delta(t),\qquad f_-(t)=\hbar q\,\delta(t-\tau).$$

The $f_+$ kick maps $\hat X$ to $e^{-iq\hat x}\hat Xe^{iq\hat x}$, which shifts the momentum by $-\hbar q$. The $f_-$ kick maps $\hat X$ to $e^{-iq\hat x/2}\hat Xe^{-iq\hat x/2}$.

For $\tau>0$ the trace is the average of $e^{-iq\hat x(\tau)}$ in the kicked state, where $\hat x(\tau)$ is displaced by $-\hbar q\sin(\omega\tau)/\mu\omega$. For $\tau<0$ the $f_+$ kick comes last, and as a unitary conjugation it drops out of the trace. The thermal position distribution of a harmonic oscillator is Gaussian, so $\langle e^{-iq\hat x}\rangle=e^{-q^2C(0)/2}$. Both cases are contained in

$$Z=e^{i\varphi-D},\qquad \varphi=A\,\theta(\tau)\sin\omega\tau,\qquad D=\frac A4\coth y,\qquad A=\frac{\hbar q^2}{\mu\omega}.\tag{6}$$

Comparison with (5) gives

$$W=-\hbar\varphi-i\hbar D=(\hbar q)^2\Big[\chi^R(\tau)-\frac{i}{2\hbar}\,C(0)\Big].$$

This is the quadratic form built from (4), with no higher powers of $q$. At finite kick strength the phase $\varphi$ therefore measures the response block, and the modulus $M=\lvert Z\rvert=e^{-D}$ measures the noise block.

## The data

The readings below were made for this exercise and rounded as data are. They stand for a calculation of $Z$ with statistical errors, at $q$ = 30 Å⁻¹ and delays $-\tau_0$, $\tau_0$ and $2\tau_0$, where $\tau_0$ = 3 fs. The cold and hot temperatures are $T_c$ = 300 K and $T_h$ = 2000 K. Phases are continued from zero at $q=0$.

| $T$ (K) | Delay $\tau$ | Phase $\varphi$ (rad) | Modulus $M$ |
|---|---|---|---|
| 300 | $-\tau_0$ | 0.01 | 0.596 |
| 300 | $\tau_0$ | 1.92 | 0.601 |
| 300 | $2\tau_0$ | 1.35 | 0.599 |
| 2000 | $-\tau_0$ | 0 | 0.455 |
| 2000 | $\tau_0$ | 1.93 | 0.450 |
| 2000 | $2\tau_0$ | 1.34 | 0.448 |

Each phase has a standard deviation of 0.01 rad and each modulus one of 0.003. We take all errors as independent, and $q$, $\tau_0$ and the temperatures as free of error.

By (6), the phase does not depend on temperature and the modulus does not depend on delay, so we average accordingly:

- The mean phases at $\tau_0$ and $2\tau_0$ are $\varphi_1$ = 1.925 rad and $\varphi_2$ = 1.345 rad, each with standard deviation $\sigma_\varphi$ = 0.0071 rad.
- The mean cold and hot moduli are $M_c$ = 0.5987 and $M_h$ = 0.4510, each with standard deviation $\sigma_M$ = 0.0017.

The mean phase at $-\tau_0$ is 0.005 rad, within one standard deviation of zero, as causality requires. A response symmetric in its two times would have made it equal to $\varphi_1$.

## Inversion

### From the response block

With $u=\omega\tau_0$, equation (6) reads $\varphi_1=A\sin u$ and $\varphi_2=A\sin2u$. Hence

$$\cos u=\frac{\varphi_2}{2\varphi_1},\qquad A=\frac{\varphi_1}{\sin u},\qquad \omega=\frac u{\tau_0},\qquad \mu=\frac{\hbar q^2}{A\omega}.\tag{7}$$

Since $A$ and $\varphi_1$ are positive, $\sin u>0$, which fixes $u$ up to a multiple of $2\pi$. The lowest solution is $u$ = 1.214, with $A$ = 2.054 and $\tilde\nu$ = 2148 cm⁻¹. The next solution, 13267 cm⁻¹, fits the phases equally well.

### From the noise block

The moduli give $D_c=-\ln M_c$ = 0.5131 and $D_h=-\ln M_h$ = 0.7963. The amplitude $A$ cancels from their ratio:

$$\frac{D_h}{D_c}=\frac{\tanh y_c}{\tanh y_h},\qquad y_c=\frac{T_h}{T_c}\,y_h .\tag{8}$$

To count the solutions, define

$$s(y)=-\frac{d\ln\coth y}{d\ln y}=\frac{2y}{\sinh2y},$$

and write $s_c=s(y_c)$ and $s_h=s(y_h)$. The function $s$ decreases for $y>0$, because $1/s$ is a power series with positive coefficients. Thus $d\ln(D_h/D_c)/d\ln\omega=s_c-s_h<0$. The ratio falls monotonically from $T_h/T_c$ at $\omega\to0$ to $1$ at $\omega\to\infty$, and any value between these limits gives one frequency.

The data give a ratio of 1.552, and the root of (8) is $y_h$ = 0.7654. Then $\omega=2k_BT_hy_h/\hbar$ and $A=4D_c\tanh y_c$ = 2.052, and $\mu$ follows as in (7). The wavenumber is 2128 cm⁻¹, which selects the lowest solution of (7).

## How the errors carry through

We work to first order in the errors. The relations $\mu=\hbar q^2/A\omega$ and $K=\mu\omega^2$ give, for either route,

$$\delta\ln\mu=-\delta\ln A-\delta\ln\omega,\qquad \delta\ln K=\delta\ln\omega-\delta\ln A .\tag{9}$$

**Response block.** Differentiating the two phases gives

$$\frac{\delta\varphi_1}{\varphi_1}=\delta\ln A+\cot u\,\delta u,\qquad \frac{\delta\varphi_2}{\varphi_2}=\delta\ln A+2\cot2u\,\delta u .$$

We subtract, use $\cot u-2\cot2u=\tan u$, and substitute back:

$$\delta\ln\omega=\frac{2\cos u\,\delta\varphi_1-\delta\varphi_2}{2Au\sin^2u},\qquad \delta\ln A=\frac{-2\cos2u\,\delta\varphi_1+\cos u\,\delta\varphi_2}{2A\sin^3u}.\tag{10}$$

The coefficients diverge as $\sin u\to0$, so $\tau_0$ must avoid multiples of half the period.

**Noise block.** For $j=c,h$, the relative error of $D_j$ is $\epsilon_j=-\delta M_j/(M_jD_j)$. Its standard deviation is 0.56 % for the cold data and 0.48 % for the hot data. Equation (6) gives $\epsilon_j=\delta\ln A-s_j\,\delta\ln\omega$, with the solution

$$\delta\ln\omega=\frac{\epsilon_c-\epsilon_h}{s_h-s_c},\qquad \delta\ln A=\frac{s_h\epsilon_c-s_c\epsilon_h}{s_h-s_c}.\tag{11}$$

Here $s_c$ = 7.5 × 10⁻⁴ and $s_h$ = 0.695. Since $s_c\ll s_h$, the cold modulus fixes $A$, and the hot modulus then supplies $\omega$.

**Standard deviations.** Inserting (10) or (11) into (9) puts each parameter $P$ in the form $\delta\ln P=a_1\delta d_1+a_2\delta d_2$, with two independent data errors of standard deviations $\sigma_1$ and $\sigma_2$. Then $\sigma_P/P=(a_1^2\sigma_1^2+a_2^2\sigma_2^2)^{1/2}$.

| Parameter | Response block | Noise block |
|---|---|---|
| $\tilde\nu$ (cm⁻¹) | 2148 ± 4 | 2128 ± 23 |
| $\mu$ (amu) | 6.88 ± 0.03 | 6.95 ± 0.11 |
| $K$ (N/m) | 1869 ± 6 | 1854 ± 14 |

The two columns rest on independent readings, and each pair agrees within two combined standard deviations. The data are thus consistent with one thermal oscillator generating both blocks.

In the noise route, the errors of $\omega$ and $\mu$ have a correlation coefficient of -0.97. They partly cancel in $K=\mu\omega^2$, whose relative error of 0.74 % is smaller than that of either $\omega$ or $\mu$.

## Both blocks together as a thermometer

We now treat the temperature as unknown and take as a premise that the frequency is the lowest solution of (7). The phases then supply $A$ and $\omega$, and one modulus supplies $\coth y=4D/A$. Differentiating with $\delta\ln y=\delta\ln\omega-\delta\ln T$ gives

$$\delta\ln T=\delta\ln\omega+\frac{\epsilon-\delta\ln A}{s(y)},$$

where $\delta\ln\omega$ and $\delta\ln A$ come from (10). The hot data yield $T$ = 2016 ± 17 K, within two standard deviations of $T_h$.

At 300 K the thermal signal $\coth y-1$ is 6.7 × 10⁻⁵, less than a tenth of the relative error of $D_c$. The cold data give $4D_c/A$ = 0.9989, which is below $1$ and corresponds to no temperature. Within its error, the cold modulus is that of the ground state.

## The parameters behind the readings

The readings were made from (6) with an assumed wavenumber of 2150 cm⁻¹ and a reduced mass of 6.86 amu, formed from the given atomic masses 12 amu and 16 amu. Each reading was offset by less than two standard deviations, rounding included. Both routes recover both parameters within two of their own standard deviations. The inferred values belong to this harmonic model and are not measured properties of CO.